# Width at Which Electrons in a Strained AlAs Well Change Valley

## Problem

An AlAs layer of width $W$ is grown along $z=[001]$ between thick Al$_{0.4}$Ga$_{0.6}$As barriers on a GaAs substrate. All layers take the in-plane lattice constant of GaAs. The lowest conduction states of AlAs lie in ellipsoidal valleys at the X points. Valley Z has its long axis along $z$; the two valleys XY have theirs in the plane.

Use these rough low-temperature values:

- masses $m_l=1.1$ along the long axis and $m_t=0.20$ across it, in units of the electron mass $m_0$;
- mismatch $f=(a_{\rm AlAs}-a_{\rm GaAs})/a_{\rm AlAs}=0.19\,\%$;
- shear deformation potential $\Xi_u=5.8$ eV and elastic constants $C_{11}=125$ GPa, $C_{12}=53$ GPa;
- well depth $V=0.150$ eV, measured for each valley from its own strained edge in the well.

Take parabolic valleys, abrupt interfaces, flat bands and, at first, the same mass in well and barrier. Ignore transfer of electrons to the substrate and mixing between valleys.

1. Find the strain splitting of the valleys.
2. Find the condition on $W$ for the lowest electrons to change valley, and the number of its solutions.
3. Estimate the width with hard walls, then calculate it for the finite well.
4. Determine how band filling, temperature and the neglected effects alter the answer.

## Solution

### 1. Strain splitting

The layer is compressed to the substrate's lattice constant, so $e_{xx}=e_{yy}=e_\parallel=-f$. Its surface is free to move along $z$, and $e_{zz}$ therefore minimises the elastic energy density

$$U=\tfrac12C_{11}(2e_\parallel^2+e_{zz}^2)+C_{12}(e_\parallel^2+2e_\parallel e_{zz}).$$

Setting $\partial U/\partial e_{zz}=C_{11}e_{zz}+2C_{12}e_\parallel=0$ gives

$$e_{zz}=-\frac{2C_{12}}{C_{11}}e_\parallel=\frac{2C_{12}}{C_{11}}f=0.848\times0.19\,\%=0.161\,\%.$$

A valley whose long axis is the unit vector $\mathbf n$ shifts by $\Xi_d\,\mathrm{tr}\,e+\Xi_u\,\mathbf n\cdot e\cdot\mathbf n$. The first term, with the dilation potential $\Xi_d$, is common to all valleys and cancels from their difference. The Z edge thus lies above the XY edge by

$$S=\Xi_u(e_{zz}-e_\parallel)=\Xi_u f\left(1+\frac{2C_{12}}{C_{11}}\right)=5.8\times0.0019\times1.848\ \text{eV}=20.4\ \text{meV}.$$

The mean of the three shifts contains $\Xi_u(2e_\parallel+e_{zz})/3$. Relative to it, XY moves by $\Xi_u(e_\parallel-e_{zz})/3=-S/3=-6.8$ meV and Z by $+2S/3=+13.6$ meV. Compression favours the in-plane valleys.

### 2. Confinement and the switching condition

At a subband minimum only motion along $z$ contributes kinetic energy. The mass for this motion is $m_l$ in Z and $m_t$ in XY. Let $E(W;m)$ be the ground level of the well for mass $m$, measured from the strained valley edge. Then

$$E_{XY}-E_Z=\left[-\tfrac S3+E(W;m_t)\right]-\left[\tfrac{2S}3+E(W;m_l)\right]=D(W)-S,$$

$$D(W)=E(W;m_t)-E(W;m_l).$$

The valleys exchange order where $D(W)=S$.

The ground state is even: $\psi=A\cos kz$ inside and $\psi=Be^{-\kappa|z|}$ outside, with

$$k^2=\frac{2mE}{\hbar^2},\qquad \kappa^2=\frac{2m(V-E)}{\hbar^2}.$$

Continuity of $\psi$ and $\psi'/m$ at $z=W/2$, with equal masses on both sides, gives $k\tan(kW/2)=\kappa$. Put $\theta=kW/2$, where $0<\theta<\pi/2$. Since $k^2+\kappa^2=2mV/\hbar^2$,

$$\cos^2\theta=\frac{1}{1+\tan^2\theta}=\frac{k^2}{k^2+\kappa^2}=\frac EV .$$

Dividing $\theta=kW/2$ by $\cos\theta=\sqrt{E/V}$ gives

$$\frac{\theta}{\cos\theta}=u,\qquad u=\frac W2\sqrt{\frac{2mV}{\hbar^2}},\qquad E=V\cos^2\theta. \tag{1}$$

The left side of the first relation rises steadily from 0 to infinity, so there is one ground level for every $u$, and $E$ falls as $u$ grows. A larger mass means a larger $u$. Hence $D(W)>0$ at every finite width: confinement favours Z, and without compression ($S\le0$) there is no switch.

To count the solutions we need the slope. The logarithm of (1), differentiated with respect to $W$, gives

$$\left(\frac1\theta+\tan\theta\right)\frac{d\theta}{dW}=\frac1W
\quad\Rightarrow\quad
\frac{d\theta}{dW}=\frac{\theta}{W(1+y)},\qquad y=\theta\tan\theta=\frac{\kappa W}{2}.$$

Since $dE/d\theta=-2V\cos\theta\sin\theta=-2E\tan\theta$,

$$\frac{dE}{dW}=-\frac{2E}{W}\,\frac{y}{1+y}=-\frac{2E}{W+2/\kappa}. \tag{2}$$

Write $-W\,dE/dW=Vh$, with $h=2\cos^2\theta\,y/(1+y)$. This $h$ vanishes at both ends of the range of $\theta$. Its logarithmic derivative is zero where

$$\frac1{\theta\tan\theta}+\frac1{\sin^2\theta}=2(1+\theta\tan\theta).$$

The left side falls with $\theta$ and the right side rises, so $h$ has a single maximum.

Now $W\,dD/dW=V[h(u_l)-h(u_t)]$, where $u_l>u_t$ have a fixed ratio. At small $W$ both values lie on the rising side of $h$, and $D$ increases. At large $W$ both lie on the falling side, and $D$ decreases. In between, $h(u_l)$ falls while $h(u_t)$ rises, so the slope changes sign once. Moreover $D\to0$ at both ends, because both levels approach $V$ as $W\to0$ and zero as $W\to\infty$.

Within this model there are therefore two crossings if $0<S<D_{\max}$ and none if $S>D_{\max}$. Here $D_{\max}\approx54$ meV, near $W=1.57$ nm, so the given strain allows both.

The smaller root is 0.46 nm, less than two monolayers of 0.283 nm. A smooth envelope function and a bulk effective mass are not justified there, so this root is not a prediction for a real layer. The larger root, $W_c$, is the required switch: Z is lowest just below it and XY above it.

### 3. The width

For hard walls, $V\to\infty$ and $\theta\to\pi/2$, so $E=\pi^2\hbar^2/(2mW^2)$. Setting the difference of the two levels equal to $S$ gives

$$W_{\rm hard}=\pi\sqrt{\frac{\hbar^2}{2S}\left(\frac1{m_t}-\frac1{m_l}\right)}.$$

With $\hbar^2/2m_0=0.0381$ eV nm$^2$ and $1/0.20-1/1.1=4.09$,

$$W_{\rm hard}=\pi\sqrt{\frac{0.0381\times4.09}{0.02036}}\ \text{nm}=8.7\ \text{nm}.$$

For the finite well, equation (1) gives these levels:

| $W$ (nm) | $E(W;m_l)$ (meV) | $E(W;m_t)$ (meV) | $E_{XY}-E_Z$ (meV) |
|---|---|---|---|
| 4 | 13.8 | 46.1 | +11.9 |
| 5 | 9.6 | 34.8 | +4.8 |
| 6 | 7.0 | 27.1 | −0.3 |
| 7 | 5.4 | 21.7 | −4.1 |

The sign changes between 5 and 6 nm. Linear interpolation gives $5+4.84/(4.84+0.30)=5.94$ nm, and the numerical root is

$$W_c=5.93\ \text{nm}\approx5.9\ \text{nm}.$$

The levels there are 7.18 meV for Z and 27.54 meV for XY, whose difference is $S$. The XY level can be checked in (1):

$$k=\sqrt{0.20\times0.02754/0.0381}=0.380\ \text{nm}^{-1},\qquad \theta=0.380\times5.933/2=1.128.$$

Thus $\cos\theta=0.428$, in agreement with $\sqrt{27.54/150}=0.428$. Direct diagonalisation of the Hamiltonian on a grid, with 200 cells across the well and 15 nm of barrier on each side, also gives 5.933 nm. Halving the mesh moves this by less than 0.001 nm.

The hard-wall estimate is too wide because it exaggerates the light electron's confinement. At 5.93 nm it would put the levels at 53.4 meV for $m_t$ and 9.7 meV for $m_l$. Penetration into the barriers lowers the first by about 26 meV and the second by only 2.5 meV. The hard-wall difference, 43.7 meV, is about twice $S$, and a wider well is needed to bring it down.

### 4. What moves the switch

**Sensitivity.** At $W_c$ the lengths $W+2/\kappa$ are 6.92 nm for Z and 8.43 nm for XY. Equation (2) gives

$$\frac{dD}{dW}=-\frac{2\times27.54}{8.43}+\frac{2\times7.18}{6.92}=-4.46\ \text{meV/nm}.$$

Differentiating $D(W_c)=S$ then gives $dW_c/dS=1/(dD/dW)=-0.22$ nm/meV. One monolayer of width changes the gap by $4.46\times0.283=1.26$ meV. Patches differing by a monolayer can therefore have different lowest valleys close to $W_c$.

**Band filling.** In a valley with in-plane masses $m_x,m_y$, the states below energy $\varepsilon$ fill an ellipse of area $2\pi\sqrt{m_xm_y}\,\varepsilon/\hbar^2$ in $k$ space. In a sample of area $A$ each state occupies an area $(2\pi)^2/A$ of $k$ space. With two spins and $g$ valleys,

$$n=\frac{2g}{4\pi^2}\,\frac{2\pi m_d\varepsilon_F}{\hbar^2}
\quad\Rightarrow\quad
\varepsilon_F=\frac{\pi\hbar^2n}{g\,m_d},\qquad m_d=\sqrt{m_xm_y}.$$

For Z, $g=1$ and $m_d=m_t$; for XY, $g=2$ and $m_d=\sqrt{m_lm_t}=0.469$. A density of $2\times10^{11}$ cm$^{-2}$ gives 2.4 meV and 0.5 meV respectively.

At zero temperature XY begins to fill when $D-S=2.4$ meV, and Z is empty once $D-S=-0.5$ meV. Both kinds of valley are therefore occupied from 5.44 to 6.05 nm. This window is for independent electrons, which is a poor description at this density. With a dielectric constant near 10, $r_s$ is about 5 for Z and 11 for XY, and the exchange energy per electron (about 6 and 4 meV) exceeds both Fermi energies. Exchange favours collecting the electrons in one kind of valley: in a Hartree–Fock estimate the window closes to an abrupt jump near 6.1 nm. Correlation, which that estimate omits, works against this, so neither the edges nor the existence of the window is settled here.

**Temperature.** At 4 K, $k_BT=0.34$ meV, which corresponds to about 0.08 nm of width. The thermal tails extend over a few $k_BT$: for independent electrons the range in which the minority valley holds more than 1 % of the electrons grows to about 5.2 to 6.2 nm. At 300 K the mismatch is roughly 0.14 %. With the other parameters held fixed, $S$ falls to 15.0 meV and the level crossing moves to 7.4 nm. But $k_BT=25.9$ meV then exceeds $S$, so both kinds of valley are populated around the crossing and the occupation does not switch sharply.

**Neglected terms.** Each is applied alone to the low-temperature model:

- Barrier masses of 1.2 and 0.22 shift $W_c$ by −0.13 nm.
- The barrier has aluminium fraction 0.4, so its valleys split by about $0.4S$. If $V$ is now taken as the depth between the mean valley edges, it becomes $V+0.6S/3$ for XY and $V-2(0.6S)/3$ for Z, which shifts $W_c$ by +0.06 nm. If $V$ is instead the unstrained depth, the mean shift $(\Xi_d+\Xi_u/3)\,\mathrm{tr}\,e$ also differs between well and barrier, and the result runs from +0.03 to +0.10 nm for $\Xi_d$ from −4 to +1 eV.
- A field of 0.02 MV/cm across the well, with flat barriers, shifts it by +0.04 nm. The shift grows roughly as the square of the field: 0.036 MV/cm, the full field of a sheet of $2\times10^{11}$ cm$^{-2}$, gives +0.13 nm.

**Comparison with real wells.** The parameters are meant for AlAs wells in AlGaAs at a few kelvin, where the change of valley is found at roughly 5 to 6 nm. The model's 5.9 nm is consistent with this, but its inputs do not fix the width to a tenth of a nanometre. Varying one input at a time gives:

| Input | Range | $W_c$ (nm) |
|---|---|---|
| $\Xi_u$ | 5.0 to 7.0 eV | 6.6 to 5.1 |
| $V$ | 0.12 to 0.18 eV | 5.5 to 6.2 |
| $m_t$ | 0.18 to 0.22 | 6.4 to 5.5 |
| $m_l$ | 0.9 to 1.3 | 5.6 to 6.1 |
| $f$ | 0.17 to 0.21 % | 6.45 to 5.49 |

Real interfaces also break the assumption of unmixed valleys. They can couple Z to the Γ states of the barrier, whose edge lies roughly 0.13 eV above the unstrained AlAs X edge. In second order, coupling to higher states lowers Z. Each meV of such lowering acts as a reduction of $S$ and widens $W_c$ by about 0.22 nm. The interfaces can also couple the two XY valleys to each other, because their in-plane wave vectors differ by a reciprocal vector of the (001) plane lattice. Since the two are degenerate, this acts in first order and lowers one XY combination, narrowing $W_c$ by about 0.22 nm per meV. Neither coupling is calculated here, so the sign of the net shift is not fixed.

The choice of barrier matters too. If the mean shift of the three valleys, $(\Xi_d+\Xi_u/3)\,\mathrm{tr}\,e$, which is a few meV and cancelled from $S$, is neglected here, the Z level at $W_c$ lies $13.6+7.2=20.8$ meV above the unstrained AlAs X edge. That is roughly 0.11 eV below the barrier's Γ edge. The Γ edge of GaAs is roughly 0.20 eV below the AlAs X edge. With thick pure GaAs barriers the lowest electrons would therefore be in the GaAs, and the switch would concern only the higher states confined in the AlAs.

The remaining computed values are in the numerical output below.

## Computed values

```
Rough masses m_l, m_t: 1.10, 0.20 electron masses
Rough well depth V: 0.150 eV
Rough Xi_u: 5.8 eV
Rough C11, C12: 125, 53 GPa
Rough mismatch, few K: 0.19 %
Out-of-plane strain e_zz: 0.161 %
Strain splitting S: 20.36 meV
Valley shifts XY, Z from mean: -6.79, 13.58 meV
hbar^2/(2 m0): 0.03810 eV nm^2
Hard-wall crossing width: 8.69 nm
Finite-well crossing width W_c: 5.933 nm
W_c in monolayers of 0.283 nm: 21.0
W_c from diagonalization: 5.9331 nm
Shift on halving mesh: 0.00006 nm
Shift on barrier 15 to 22 nm: -0.000000 nm
Confinement levels Z, XY at W_c: 7.18, 27.54 meV
W + 2/kappa for Z, XY at W_c: 6.92, 8.43 nm
W=4 nm: E(m_l), E(m_t), E_XY-E_Z = 13.80, 46.06, +11.89 meV
W=5 nm: E(m_l), E(m_t), E_XY-E_Z = 9.59, 34.79, +4.84 meV
W=6 nm: E(m_l), E(m_t), E_XY-E_Z = 7.04, 27.11, -0.30 meV
W=7 nm: E(m_l), E(m_t), E_XY-E_Z = 5.39, 21.68, -4.07 meV
W=8 nm: E(m_l), E(m_t), E_XY-E_Z = 4.25, 17.72, -6.90 meV
Largest D: 53.9 meV at W=1.55 nm
Formal thin-well crossing: 0.46 nm
Slope dD/dW at W_c: -4.46 meV/nm
Sensitivity dW_c/dS: -0.224 nm/meV
Gap change per monolayer: 1.26 meV
Barrier masses 1.20, 0.22: W_c shift -0.125 nm
Barrier strain, Al fraction 0.4: W_c shift +0.061 nm
Field 0.020 MV/cm: W_c shift +0.039 nm
Room mismatch 0.14 %: S=15.01 meV, W_c=7.42 nm
Thermal energy at 4, 300 K: 0.34, 25.9 meV
Sheet density: 2.0e+11 cm^-2
Fermi energies Z, XY: 2.39, 0.51 meV
Mixed-filling window: 5.44 to 6.05 nm
Xi_u=5.0 eV: W_c=6.63 nm
Xi_u=7.0 eV: W_c=5.11 nm
V=0.12 eV: W_c=5.54 nm
V=0.18 eV: W_c=6.21 nm
m_t=0.18: W_c=6.40 nm
m_t=0.22: W_c=5.52 nm
m_l=0.90: W_c=5.62 nm
m_l=1.30: W_c=6.14 nm
Rough Gamma edges, barrier and GaAs, from AlAs X: +0.13, -0.20 eV
Escape energy to barrier Gamma: 109 meV
```
